**Definitions and conventions**

Hartree atomic units are used, with $c = 137.035999$, 1 Ha $= 27.211386$ eV and 1 bohr $= 0.529177$ Å. The rest energy $c^2$ is subtracted from all one-electron energies. The nucleus is a point charge, $V=-Z/r$. Open shells are spherically averaged, so an orbital is a radial function $P_{nl\sigma}(r)$ with $\int P^2\,dr=1$ and a shell occupation $f_{nl\sigma}$. With $n_\sigma=\sum f P^2=4\pi r^2\rho_\sigma$ and $n=n_\uparrow+n_\downarrow$, the energy is

$$E=\sum_i f_i\langle i|h|i\rangle+\tfrac12\int n\,v_H\,dr+\int n\,\epsilon_{xc}\,dr,\qquad v_H(r)=\frac1r\int_0^r n\,dr'+\int_r^\infty\frac{n}{r'}\,dr',$$

where $i$ labels a shell and spin. The form of $v_H$ holds because a spherical shell of charge at $r'$ gives the potential $1/r$ outside and $1/r'$ inside. The functional $\epsilon_{xc}$ is the nonrelativistic local spin-density approximation (Slater exchange, VWN5 correlation). The speed of light enters only through $h$: $h=T+V$ for $c=\infty$, and the spin-free one-electron X2C operator for physical $c$.

The inert-pair effect is the growing preference of the heavier group-14 elements for the oxidation state II. It involves bond energies as well as atomic energies, so its "relativistic share" is not an observable. Within the model, define

$$D(c)=E[ns^1np^3]-E[ns^2np^2],\qquad \delta=D(c)-D(\infty),\qquad \eta=\frac{\delta}{D(c)},\qquad \sigma=\frac{\delta_{\rm Pb}-\delta_{\rm Sn}}{D_{\rm Pb}(c)-D_{\rm Sn}(c)},$$

both energies being self-consistent ($\Delta$SCF), with $n=4,5,6$ for Ge, Sn, Pb ($Z=32,50,82$). In model A every shell has equal up and down occupation. In model B the valence shell is high-spin, $s_\uparrow s_\downarrow p_\uparrow^2\to s_\uparrow p_\uparrow^3$, which imitates $^3P\to{}^5S$.

All values below were computed numerically. The radial functions were expanded in even-tempered Gaussians $P_i=r^{l+1}e^{-a_ir^2}$ (41s36p24d18f, ratio 2, smallest exponents 0.008, 0.008, 0.03, 0.1 bohr$^{-2}$). One-electron integrals are analytic: the substitution $u=pr^2$ gives $\int_0^\infty r^m e^{-pr^2}dr=\Gamma(\tfrac{m+1}2)/(2p^{(m+1)/2})$. The Hartree and exchange-correlation terms were integrated on 454 points equally spaced in $\ln r$ (step 0.05) from $10^{-8}$ to 70 bohr.

**Part (a).** The radial Dirac equations are

$$VP+c\Big(-\frac{d}{dr}+\frac\kappa r\Big)Q=\varepsilon P,\qquad c\Big(\frac{d}{dr}+\frac\kappa r\Big)P+(V-2c^2)Q=\varepsilon Q,$$

with $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$. Obtain their matrix form in a kinetically balanced basis, separate the spin-orbit term, and show that spin-free s levels are exact Dirac levels.

*Model answer.* Let $q_i=(d/dr+\kappa/r)P_i$. For large $c$ the second equation gives $Q\approx(d/dr+\kappa/r)P/2c$, so expand $P=\sum A_iP_i$ and $Q=\sum B_i\,q_i/2c$. Define $S_{ij}=\int P_iP_j$, $V_{ij}=\int P_iVP_j$, $T_{ij}=\frac12\int q_iq_j$, $W^\kappa_{ij}=\int q_iVq_j$.

Multiply the first equation by $P_i$ and integrate. Integration by parts turns $-d/dr$ on $q_j$ into $+d/dr$ on $P_i$ (the boundary term $P_iq_j$ vanishes at both ends), so the coupling term is $c\cdot\frac1{2c}\int q_iq_j=T_{ij}$. Multiply the second equation by $q_i/2c$. The coupling term is again $T_{ij}$, the diagonal term is $W^\kappa_{ij}/4c^2-2c^2\cdot 2T_{ij}/4c^2=W^\kappa_{ij}/4c^2-T_{ij}$, and the metric is $2T_{ij}/4c^2$. Hence

$$\begin{pmatrix}V&T\\T&W^\kappa/4c^2-T\end{pmatrix}\begin{pmatrix}A\\B\end{pmatrix}=\varepsilon\begin{pmatrix}S&0\\0&T/2c^2\end{pmatrix}\begin{pmatrix}A\\B\end{pmatrix}.$$

$T$ is the ordinary kinetic matrix, because

$$\Big(-\frac d{dr}+\frac\kappa r\Big)\Big(P'+\frac\kappa rP\Big)=-P''-\frac\kappa rP'+\frac{\kappa}{r^2}P+\frac\kappa rP'+\frac{\kappa^2}{r^2}P=-P''+\frac{\kappa(\kappa+1)}{r^2}P,$$

and $\kappa(\kappa+1)=l(l+1)$ for both values of $\kappa$. All dependence on $j$ therefore sits in $W^\kappa$.

In three dimensions $W$ is the operator $\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p$. The identity $\sigma_a\sigma_b=\delta_{ab}+i\epsilon_{abc}\sigma_c$ gives $\mathbf p\cdot V\mathbf p+i\boldsymbol\sigma\cdot(\mathbf p\times V\mathbf p)$. Since $\mathbf p\times\mathbf p=0$, $\mathbf p\times V\mathbf p=-i\nabla V\times\mathbf p$, and with $\nabla V=V'\mathbf r/r$ the second term is $(V'/r)\,\boldsymbol\sigma\cdot\mathbf L$. The spin-free part has matrix elements $\int V\,\nabla\psi_i^*\cdot\nabla\psi_j\,d^3r$ with $\psi=(P/r)Y_{lm}$. The radial gradient contributes $r(P/r)'=P'-P/r$ and the angular gradient $l(l+1)P_iP_j/r^2$. Multiplying out,

$$W^{\rm sf}_{ij}=\int V\Big[P_i'P_j'-\frac{(P_iP_j)'}{r}+(l^2+l+1)\frac{P_iP_j}{r^2}\Big]dr,\qquad W^\kappa_{ij}=\int V\Big[P_i'P_j'+\kappa\frac{(P_iP_j)'}{r}+\kappa^2\frac{P_iP_j}{r^2}\Big]dr.$$

From $\kappa^2+\kappa=l^2+l$ follows $\kappa^2-(l^2+l+1)=-(\kappa+1)$, so

$$W^\kappa_{ij}-W^{\rm sf}_{ij}=(\kappa+1)\int V\Big(\frac{P_iP_j}{r}\Big)'dr=-(\kappa+1)\int\frac{V'}{r}P_iP_j\,dr .$$

The boundary term $VP_iP_j/r\sim r^{2l}$ vanishes for $l\ge1$. This is the spin-orbit term with $\boldsymbol\sigma\cdot\mathbf L=-(\kappa+1)$, that is $l$ for $j=l+\frac12$ and $-(l+1)$ for $j=l-\frac12$. With weights $2j+1$ its mean is $(2l+2)\,l-2l\,(l+1)=0$, so $W^{\rm sf}$ is the weighted mean of the two $W^\kappa$. For $l=0$ only $\kappa=-1$ exists, the prefactor $\kappa+1$ is zero, and the spin-free problem is the Dirac $s_{1/2}$ problem.

For $Z=82$ and one electron, the basis gives $-3733.0418$ Ha (1s) and $-957.6805$ Ha (2s) against the exact Dirac values $-3733.0456$ and $-957.6812$ Ha. The small remainder arises because Gaussians cannot follow the weak singularity of the point-nucleus solution at $r=0$. It does not follow that a spin-free p eigenvalue equals the weighted mean of the $p_{1/2}$ and $p_{3/2}$ eigenvalues. Only the operators average exactly; the eigenvalues do so to first order in the spin-orbit term.

**Part (b).** Construct the X2C operator $h$ and state what is neglected when it is used in $E$.

*Model answer.* Orthonormalise the $N$ large functions in the metric $S$ and the $N$ small functions in the metric $T/2c^2$. The problem becomes an ordinary symmetric one with blocks $H_{LL},H_{LS},H_{SL},H_{SS}$. Collect the $N$ eigenvectors of the upper (electronic) branch in square matrices $A$, $B$, with eigenvalues in the diagonal matrix $\varepsilon$, and set $X=BA^{-1}$. The two block equations are $(H_{LL}+H_{LS}X)A=A\varepsilon$ and $(H_{SL}+H_{SS}X)A=XA\varepsilon$. Adding $X^T$ times the second to the first gives

$$LA=\tilde SA\varepsilon,\qquad L=H_{LL}+H_{LS}X+X^TH_{SL}+X^TH_{SS}X,\qquad\tilde S=1+X^TX.$$

Orthonormality of the four-component vectors, $A^TA+B^TB=1$, reads $A^T\tilde SA=1$, so $\tilde S=(A^T)^{-1}A^{-1}=(AA^T)^{-1}$. Put $R=\tilde S^{-1/2}=(AA^T)^{1/2}$, $h=RLR$ and $U=R^{-1}A$. Then $hU=RLA=R\tilde SA\varepsilon=R^{-1}A\varepsilon=U\varepsilon$ and $U^TU=A^T\tilde SA=1$. Therefore

$$h=U\varepsilon U^T,\qquad A=RU.$$

$U$ is the orthogonal factor in the polar decomposition of $A$. If $A=a_1sa_2^T$ is the singular-value decomposition, $AA^T=a_1s^2a_1^T$, $R=a_1sa_1^T$ and $U=a_1a_2^T$.

Any orthogonal $U$ would reproduce the bare eigenvalues, so a hydrogenic test says nothing about $U$; the choice matters once $v_H+v_{xc}$ is added. A many-electron test does probe it: for Ne-like Sn$^{40+}$ the radial calculation and an independent three-dimensional Gaussian-basis implementation, with identical primitives, both give $-4707.902525$ Ha with spin-free X2C and $-4571.608992$ Ha at $c=\infty$.

Two things are neglected: the spin-orbit term, and the picture change of the electron-electron terms, since $v_H+v_{xc}$ is added untransformed and built from $\sum fP^2$ of the two-component orbitals. Part (f) measures their joint effect.

**Part (c).** Prove Janak's theorem for this energy, relate $D$ to the s–p orbital gap, and evaluate the relation for Pb in model A. State the virial relation at $c=\infty$.

*Model answer.* Making $E$ stationary under changes of normalised orbitals gives $(h+v_H+v_{xc,\sigma})P_i=\varepsilon_iP_i$, with $v_{xc,\sigma}=\partial(\rho\epsilon_{xc})/\partial\rho_\sigma$. Vary $f_i$. The explicit dependence gives $\langle i|h|i\rangle+\int(v_H+v_{xc})P_i^2\,dr=\varepsilon_i$, because $\partial n_\sigma/\partial f_i=P_i^2$ at fixed orbitals. The orbital response contributes $\sum_jf_j\,2\langle\partial P_j|h+v_H+v_{xc}|P_j\rangle=\sum_jf_j\varepsilon_j\,\partial\langle P_j|P_j\rangle=0$. Thus $\partial E/\partial f_i=\varepsilon_i$. The proof needs $h$ to be independent of the density. That holds for one-electron X2C. It fails for a scheme whose kinetic operator contains the full self-consistent potential, unless the resulting extra term is included in the orbital equations.

Along the path $ns^{2-t}np^{2+t}$, $dE/dt=\varepsilon_{np}-\varepsilon_{ns}\equiv g(t)$, so

$$D=\int_0^1g(t)\,dt=g(\tfrac12)+\tfrac1{24}g''(\tfrac12)+\dots$$

The second form follows from Taylor expansion about $t=\frac12$: the linear term integrates to zero and $\int_{-1/2}^{1/2}\frac12u^2du=\frac1{24}$. The first term is the Slater transition-state estimate.

For Pb at physical $c$, self-consistent calculations at the three Gauss–Legendre nodes $t=0.1127,\ 0.5000,\ 0.8873$ (weights $\frac5{18},\frac8{18},\frac5{18}$) give $g=0.315265,\ 0.321066,\ 0.326643$ Ha. Then

$$\frac{5(0.315265+0.326643)+8(0.321066)}{18}=\frac{3.209540+2.568528}{18}=0.321004\ \text{Ha},$$

equal to the $\Delta$SCF value 0.321004 Ha (8.735 eV). The transition state gives 8.737 eV. The ground-state gap $g(0)=8.532$ eV is 0.2 eV too low, because $g$ rises with $t$. At fixed orbitals the Hartree part of $dg/dt$ is the Coulomb self-interaction of the density difference $P_{np}^2-P_{ns}^2$, which is positive. The exchange-correlation term and orbital relaxation also enter $dg/dt$, so the net rise is read from the computed values of $g$.

For the virial relation, scale all orbitals so that $\rho_\mu(\mathbf r)=\mu^3\rho(\mu\mathbf r)$. At $c=\infty$ the kinetic energy scales as $\mu^2$, and $V_{ne}$ and $E_H$ as $\mu$. With $e=\rho\epsilon_{xc}$, $E_{xc}=\mu^{-3}\int e(\mu^3\rho_\uparrow,\mu^3\rho_\downarrow)\,d^3r$, whose derivative at $\mu=1$ is $3\int(\sum_\sigma\rho_\sigma v_{xc,\sigma}-e)\,d^3r$. Stationarity requires $2T+V_{ne}+E_H+3\int(\sum_\sigma\rho_\sigma v_{xc,\sigma}-e)\,d^3r=0$, which holds to within $2\times10^{-5}\,T$ for the nonrelativistic ground and excited states of Ge, Sn and Pb in both models.

Parts (a) to (c) have constructed the spin-free X2C operator and shown that $D$ is the integral of the s–p orbital gap along the promotion path, with a numerical check for Pb in model A. It remains to derive and test the first-order form of $\delta$, compute $D$, $\delta$, $\eta$ and $\sigma$ for the three atoms, assess the approximations against four-component results, and state what the numbers establish about the inert-pair effect.
